# Thomas-Fermi Screening Radius of a Point Charge in Silicon: test program

```python
# Result under test: a point charge in a linear Thomas-Fermi valence gas is
# screened completely (potential Z e/(eps0 r)) beyond the radius R that solves
#     sinh(q R)/(q R) = eps0,     q^2 = 4 k_F/(pi a0),
# and for r <= R the screening function is
#     epsbar(r) = eps0 q R / (sinh(q (R-r)) + q r).
# eps0: macroscopic electronic dielectric constant (wavevector zero)
# n0, k_F, E_F: valence density, Fermi wavenumber, Fermi energy
# a0: Bohr radius; e2: square of the elementary charge in Gaussian form
# Lengths are in nm and energies in eV throughout.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e18
a0 = const.physical_constants["Bohr radius"][0] * 1e9

# Rough silicon inputs
lattice = 0.54
electrons_per_cell = 8 * 4
eps0 = 12.0

n0 = electrons_per_cell / lattice**3
kF = (3 * np.pi**2 * n0) ** (1 / 3)
EF = hbar2_over_m * kF**2 / 2
q = np.sqrt(4 * kF / (np.pi * a0))


def root_x(eps):
    return brentq(lambda x: np.sinh(x) / x - eps, 1e-3, 50, xtol=1e-13)


x0 = root_x(eps0)
R = x0 / q


def epsbar(r):
    r = np.asarray(r, dtype=float)
    inside = np.minimum(r, R)
    return eps0 * x0 / (np.sinh(q * (R - inside)) + q * inside)


def enclosed(r):
    s = q * (R - r)
    return (np.sinh(s) + q * r * np.cosh(s)) / np.sinh(x0)


def eps_k(k):
    return (k**2 + q**2) / (k**2 + q**2 / eps0 * np.sin(k * R) / (k * R))


# Test: screening wavenumber from the density of a Fermi gas
def gas_density(mu):
    return (2 * mu / hbar2_over_m) ** 1.5 / (3 * np.pi**2)


step = 1e-4 * EF
slope_n = (gas_density(EF + step) - gas_density(EF - step)) / (2 * step)
assert abs(4 * np.pi * e2 * slope_n / q**2 - 1) < 1e-6
assert abs(6 * np.pi * n0 * e2 / EF / q**2 - 1) < 1e-6


# Poisson's equation integrated inward from a trial radius, where the density
# is n0 and the field is that of the charge divided by eps0.
# u = r * e * (phi(r) - phi(radius)); response(w) = n/n0 - 1 at w = u/(r E_F)
def linear_response(w):
    return 1.5 * w


def full_response(w):
    return max(0.0, 1 + w) ** 1.5 - 1


def integrate_inward(radius, Z, response):
    def rhs(r, y):
        return [y[1], 4 * np.pi * e2 * n0 * r * response(y[0] / (r * EF))]
    start = [0.0, -Z * e2 / (eps0 * radius)]
    return solve_ivp(rhs, (radius, 1e-8), start, method="DOP853",
                     rtol=1e-9, atol=1e-13, dense_output=True)


def numerical_radius(Z, response, low, high):
    def mismatch(radius):
        y = integrate_inward(radius, Z, response).y[:, -1]
        return (y[0] - 1e-8 * y[1]) / (Z * e2) - 1
    return brentq(mismatch, low * R, high * R, xtol=1e-10)


def numerical_epsbar(r, radius, Z, response):
    u = integrate_inward(radius, Z, response).sol(r)[0]
    return Z * e2 / (u + Z * e2 * r / (eps0 * radius))


# Test: radius and screening function against the numerical solution
R_numeric = numerical_radius(1, linear_response, 0.7, 1.3)
assert abs(R_numeric / R - 1) < 1e-6
for r in (0.02, 0.07, 0.12, 0.19):
    value = numerical_epsbar(r, R_numeric, 1, linear_response)
    assert abs(value / epsbar(r) - 1) < 1e-5

# Test: the full Thomas-Fermi equation has the linear radius as its
# weak-charge limit (the remaining shift is of the order of the charge)
R_weak = numerical_radius(1e-3, full_response, 0.9, 1.1)
assert abs(R_weak / R - 1) < 1e-3


# Test: enclosed charge and Fourier transform from the induced density
def radial_charge(r):
    return -q**2 * r * np.sinh(q * (R - r)) / np.sinh(x0)


for r in (0.05, 0.1, R):
    assert abs(1 + quad(radial_charge, 0, r)[0] - enclosed(r)) < 1e-9
assert abs(enclosed(R) - 1 / eps0) < 1e-10
for k in (0.01 * q, 0.5 * q, q, 2.5 * q):
    transform = quad(lambda r: radial_charge(r) * np.sin(k * r) / (k * r),
                     0, R)[0]
    assert abs((1 + transform) * eps_k(k) - 1) < 1e-8
assert abs(eps_k(1e-4 * q) / eps0 - 1) < 1e-5

# Test: limits, monotonic rise, and cubic approach to full screening
assert abs(epsbar(0.0) - 1) < 1e-10
assert np.all(np.diff(epsbar(np.linspace(0, 0.999 * R, 400))) > 0)
s_small = 0.1
excess = eps0 / epsbar(R - s_small / q) - 1
assert abs(excess / (s_small**3 / (6 * x0)) - 1) < 1e-3
x_metal = root_x(1e8)
metal = np.sinh(x_metal - q * 0.1) / np.sinh(x_metal) + q * 0.1 / (1e8 * x_metal)
assert abs(metal / np.exp(-q * 0.1) - 1) < 1e-5

# Hand iteration for the root
iterates = [4.0]
for _ in range(6):
    iterates.append(float(np.arcsinh(eps0 * iterates[-1])))
assert abs(iterates[-1] - x0) < 1e-3


def radius_for_excess(fraction):
    return brentq(lambda r: eps0 / epsbar(r) - 1 - fraction, 1e-6, R)


r10, r1 = radius_for_excess(0.10), radius_for_excess(0.01)
r_half = brentq(lambda r: (1 - enclosed(r)) / (1 - 1 / eps0) - 0.5, 1e-6, R)

# Neglected effect: nonlinear response to unit charges of either sign
R_plus = numerical_radius(1, full_response, 0.6, 1.001)
R_minus = numerical_radius(-1, full_response, 0.999, 1.5)
assert R_plus < R < R_minus
eps_plus = numerical_epsbar(0.1, R_plus, 1, full_response)
eps_minus = numerical_epsbar(0.1, R_minus, -1, full_response)
r_strong = brentq(lambda r: e2 / r * np.sinh(q * (R - r)) / np.sinh(x0) - EF,
                  1e-4, R)

# Neglected effect: wave nature of the electrons (Lindhard reduction at k = q)
y = q / (2 * kF)
lindhard = 0.5 + (1 - y**2) / (4 * y) * np.log(abs((1 + y) / (1 - y)))
fermi_sphere = quad(lambda p: p * np.log(abs((p + y) / (p - y))), 0, 1,
                    points=[y], limit=200)[0] / (2 * y)
assert abs(lindhard - fermi_sphere) < 1e-6

# Neglected effect: free carriers at 300 K (1e17 per cm3, rough)
kT = const.k * 300 / const.e
carriers = 1e17 * 1e-21
debye = np.sqrt(eps0 * kT / (4 * np.pi * e2 * carriers))
h = 1e-4 * kT
slope_c = carriers * (np.exp(h / kT) - np.exp(-h / kT)) / (2 * h)
assert abs(4 * np.pi * e2 * slope_c / eps0 * debye**2 - 1) < 1e-6
band_density = 2 * (kT / (2 * np.pi * hbar2_over_m)) ** 1.5 * 1e21

neighbour = np.sqrt(3) / 4 * lattice

print(f"input: lattice constant (rough) = {lattice:.2f} nm")
print(f"input: valence electrons per cubic cell = {electrons_per_cell}")
print(f"input: eps(0) (rough) = {eps0:.1f}")
print(f"e^2 = {e2:.4f} eV nm; hbar^2/m = {hbar2_over_m:.5f} eV nm^2")
print(f"Bohr radius a0 = {a0:.5f} nm")
print(f"valence density n0 = {n0:.1f} nm^-3")
print(f"Fermi wavenumber k_F = {kF:.2f} nm^-1")
print(f"Fermi energy E_F = {EF:.2f} eV")
print(f"screening wavenumber q = {q:.2f} nm^-1; 1/q = {1/q:.4f} nm")
print("iterates of x -> arsinh(eps(0) x):",
      " ".join(f"{v:.4f}" for v in iterates))
print(f"root qR = {x0:.4f}")
print(f"screening radius R = {R:.4f} nm = {R/a0:.3f} a0")
print(f"R from numerical Poisson equation = {R_numeric:.4f} nm")
for other in (11.0, 13.0):
    print(f"R for eps(0) = {other:.0f}: {root_x(other)/q:.4f} nm")
print(f"eps(0)/epsbar - 1 = 10% at r = {r10:.4f} nm")
print(f"eps(0)/epsbar - 1 = 1% at r = {r1:.4f} nm")
print(f"half of the screening charge lies within {r_half:.4f} nm")
print(f"enclosed charge at 0.10 nm = {enclosed(0.1):.4f} Z e")
print(f"enclosed charge at R = {enclosed(R):.4f} Z e")
print(f"eps(k) at k = q: {eps_k(q):.3f}; at k = 1/R: {eps_k(1/R):.3f}")
print("r (nm) | epsbar(r) | e^2/(epsbar r) (eV) | bar: 3 marks per unit")
for r in np.arange(0.0, 0.281, 0.02):
    value = float(epsbar(r))
    energy = f"{e2/(value*r):8.3f}" if r > 0 else "diverges"
    print(f"{r:.2f} | {value:6.3f} | {energy} | " + "*" * round(3 * value))
print(f"bare energy e^2/r at 0.10 nm = {e2/0.1:.2f} eV")
print(f"energy e^2/(eps(0) r) at 0.10 nm = {e2/(eps0*0.1):.3f} eV")
print(f"linear theory: energy shift equals E_F at r = {r_strong:.4f} nm (Z=1)")
print(f"nonlinear R, Z=+1: {R_plus:.4f} nm = {R_plus/a0:.3f} a0")
print(f"nonlinear R, Z=-1: {R_minus:.4f} nm = {R_minus/a0:.3f} a0")
print(f"nonlinear epsbar(0.10 nm): Z=+1 {eps_plus:.3f}, Z=-1 {eps_minus:.3f}")
print(f"q/k_F = {q/kF:.3f}; Lindhard reduction at k = q: {lindhard:.3f}")
print(f"R with q^2 reduced by that factor = {R/np.sqrt(lindhard):.4f} nm")
print(f"nearest-neighbour distance = {neighbour:.4f} nm")
print(f"valence electrons inside R = {n0*4*np.pi*R**3/3:.2f}")
print(f"kT at 300 K = {kT:.5f} eV")
print(f"Debye length at 1e17 cm^-3, 300 K = {debye:.1f} nm")
print(f"degeneracy density, free mass, 300 K = {band_density:.2e} cm^-3")
print("verified")
```

It prints:

```
input: lattice constant (rough) = 0.54 nm
input: valence electrons per cubic cell = 32
input: eps(0) (rough) = 12.0
e^2 = 1.4400 eV nm; hbar^2/m = 0.07620 eV nm^2
Bohr radius a0 = 0.05292 nm
valence density n0 = 203.2 nm^-3
Fermi wavenumber k_F = 18.19 nm^-1
Fermi energy E_F = 12.60 eV
screening wavenumber q = 20.92 nm^-1; 1/q = 0.0478 nm
iterates of x -> arsinh(eps(0) x): 4.0000 4.5645 4.6964 4.7249 4.7310 4.7323 4.7325
root qR = 4.7326
screening radius R = 0.2262 nm = 4.275 a0
R from numerical Poisson equation = 0.2262 nm
R for eps(0) = 11: 0.2209 nm
R for eps(0) = 13: 0.2311 nm
eps(0)/epsbar - 1 = 10% at r = 0.1606 nm
eps(0)/epsbar - 1 = 1% at r = 0.1950 nm
half of the screening charge lies within 0.0741 nm
enclosed charge at 0.10 nm = 0.3824 Z e
enclosed charge at R = 0.0833 Z e
eps(k) at k = q: 2.036; at k = 1/R: 9.102
r (nm) | epsbar(r) | e^2/(epsbar r) (eV) | bar: 3 marks per unit
0.00 |  1.000 | diverges | ***
0.02 |  1.503 |   47.908 | *****
0.04 |  2.234 |   16.116 | *******
0.06 |  3.259 |    7.365 | **********
0.08 |  4.616 |    3.900 | **************
0.10 |  6.263 |    2.299 | *******************
0.12 |  8.032 |    1.494 | ************************
0.14 |  9.654 |    1.065 | *****************************
0.16 | 10.879 |    0.827 | *********************************
0.18 | 11.612 |    0.689 | ***********************************
0.20 | 11.930 |    0.604 | ************************************
0.22 | 11.999 |    0.545 | ************************************
0.24 | 12.000 |    0.500 | ************************************
0.26 | 12.000 |    0.462 | ************************************
0.28 | 12.000 |    0.429 | ************************************
bare energy e^2/r at 0.10 nm = 14.40 eV
energy e^2/(eps(0) r) at 0.10 nm = 1.200 eV
linear theory: energy shift equals E_F at r = 0.0448 nm (Z=1)
nonlinear R, Z=+1: 0.2147 nm = 4.057 a0
nonlinear R, Z=-1: 0.2448 nm = 4.626 a0
nonlinear epsbar(0.10 nm): Z=+1 7.109, Z=-1 4.992
q/k_F = 1.150; Lindhard reduction at k = q: 0.881
R with q^2 reduced by that factor = 0.2410 nm
nearest-neighbour distance = 0.2338 nm
valence electrons inside R = 9.86
kT at 300 K = 0.02585 eV
Debye length at 1e17 cm^-3, 300 K = 13.1 nm
degeneracy density, free mass, 300 K = 2.51e+19 cm^-3
verified
```
